# Barrier errors and decomposition temperatures at fixed residence time: test program

```python
"""
Result under test: for first-order decomposition with rate constant
k = A exp(-E/RT), the temperature T_d at which a fraction X is lost in a fixed
residence time t is T_d = E / (R L), L = ln(A t / c), c = -ln(1 - X).
With A, t and X unchanged, a relative error eps in the barrier E is therefore
the same relative error in T_d. If A*t varies as T^m, the logarithmic slope
d ln T_d / d ln E is x/(x+m), with x = E/(R T_d).
The reference temperatures come from numerical integration of the rate
equation and a root search, not from these formulas.
Units: J/mol inside the program, kJ/mol in the output; K; s.
"""
import numpy as np
from scipy.constants import R, k as k_B, h, zero_Celsius
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import lambertw


def lost_fraction(rate_constant, time):
    """Integrate d(lost)/dt = k (1 - lost) from zero loss."""
    solution = solve_ivp(lambda t, y: rate_constant * (1.0 - y), (0.0, time),
                         [0.0], method="DOP853", rtol=1e-11, atol=1e-14)
    assert solution.success
    return solution.y[0, -1]


def find_temperature(barrier, prefactor, time, loss, bracket):
    """Temperature at which the integrated loss equals the chosen loss.
    prefactor and time are functions of temperature."""
    def mismatch(T):
        rate = prefactor(T) * np.exp(-barrier / (R * T))
        return np.log(lost_fraction(rate, time(T)) / loss)
    return brentq(mismatch, *bracket, xtol=1e-9, rtol=1e-13)


def constant(value):
    return lambda T: value


def eyring(T):
    """Eyring prefactor with zero activation entropy."""
    return k_B * T / h


# Model parameters
E = 160e3
A = 1e13
t_res = 1.0
X = 0.01
T_low = 430.0
eps = 0.05
bracket = (450.0, 700.0)

# Constant prefactor: formula against integration
c = -np.log(1.0 - X)
L = np.log(A * t_res / c)
T_formula = E / (R * L)
T_d = find_temperature(E, constant(A), constant(t_res), X, bracket)
T_plus = find_temperature(E * (1 + eps), constant(A), constant(t_res), X, bracket)
T_minus = find_temperature(E * (1 - eps), constant(A), constant(t_res), X, bracket)
assert abs(T_d / T_formula - 1) < 1e-8
assert abs(T_plus / T_d - (1 + eps)) < 1e-8
assert abs(T_minus / T_d - (1 - eps)) < 1e-8

# A second, different parameter set with a larger barrier error
second = (constant(1e15), constant(0.1), 0.5, (350.0, 550.0))
T_second = find_temperature(120e3, *second)
T_second_high = find_temperature(120e3 * 1.10, *second)
assert abs(T_second_high / T_second - 1.10) < 1e-8

# Rate error at fixed temperature, from integrated losses
loss_true = lost_fraction(A * np.exp(-E / (R * T_d)), t_res)
loss_wrong = lost_fraction(A * np.exp(-E * (1 + eps) / (R * T_d)), t_res)
rate_factor = np.log1p(-loss_wrong) / np.log1p(-loss_true)
assert abs(rate_factor / np.exp(-eps * L) - 1) < 1e-7


# Logarithmic slopes when prefactor or residence time varies with temperature
def slope(prefactor, time):
    d = 1e-3
    high = find_temperature(E * (1 + d), prefactor, time, X, bracket)
    low = find_temperature(E * (1 - d), prefactor, time, X, bracket)
    return np.log(high / low) / np.log((1 + d) / (1 - d))


def flow_time(T):
    """Fixed molar flow at constant pressure: time falls as 1/T."""
    return t_res * T_d / T


T_eyr = find_temperature(E, eyring, constant(t_res), X, bracket)
x_eyr = E / (R * T_eyr)
slope_eyr = slope(eyring, constant(t_res))
slope_flow = slope(constant(A), flow_time)
slope_both = slope(eyring, flow_time)
assert abs(slope_eyr - x_eyr / (x_eyr + 1)) < 1e-5
assert abs(slope_flow - L / (L - 1)) < 1e-5
assert abs(slope_both - 1) < 1e-5

# Eyring case at finite error: Lambert formula and bounds
b = k_B * t_res / (h * c)
T_lambert = E / (R * lambertw(b * E / R).real)
assert abs(T_eyr / T_lambert - 1) < 1e-8
T_eyr_plus = find_temperature(E * (1 + eps), eyring, constant(t_res), X, bracket)
ratio_eyr = T_eyr_plus / T_eyr
lower_bound = (1 + eps) ** (x_eyr / (1 + x_eyr))
assert lower_bound < ratio_eyr < 1 + eps

# Prefactor error alone, and a prefactor error that hides the barrier error
r = 10.0
T_r = find_temperature(E, constant(r * A), constant(t_res), X, bracket)
assert abs((T_r / T_d - 1) + np.log(r) / (L + np.log(r))) < 1e-8
r_comp = np.exp(eps * L)
T_comp = find_temperature(E * (1 + eps), constant(r_comp * A),
                          constant(t_res), X, bracket)
assert abs(T_comp / T_d - 1) < 1e-8

# Width of the stability window
width = T_d - T_low
width_plus = T_plus - T_low
width_error = width_plus / width - 1
assert abs(width_error - eps * T_d / (T_d - T_low)) < 1e-7
celsius_error = (T_plus - T_d) / (T_d - zero_Celsius)

print(f"Barrier E: {E/1e3:.1f} kJ/mol")
print(f"Prefactor A: {A:.1e} 1/s")
print(f"Residence time: {t_res:.1f} s")
print(f"Chosen loss X: {100*X:.1f} %")
print(f"Gas constant R: {R:.5f} J/(mol K)")
print(f"c = -ln(1-X): {c:.6f}")
print(f"L = ln(A t/c): {L:.4f}")
print(f"T_d from formula: {T_formula:.2f} K")
print(f"T_d from integration: {T_d:.2f} K")
print(f"T_d in Celsius: {T_d-zero_Celsius:.2f} degC")
print(f"Barrier error eps: {100*eps:.1f} %")
print(f"Barrier error in energy: {eps*E/1e3:.1f} kJ/mol")
print(f"T_d, barrier too high by eps: {T_plus:.2f} K")
print(f"T_d, barrier too low by eps: {T_minus:.2f} K")
print(f"Shift of T_d, barrier too high: {T_plus-T_d:.2f} K")
print(f"Relative error of T_d, too high: {100*(T_plus/T_d-1):.4f} %")
print(f"Relative error of T_d, too low: {100*(T_minus/T_d-1):.4f} %")
print(f"Same shift as share of Celsius value: {100*celsius_error:.2f} %")
print(f"Second set, T_d: {T_second:.2f} K")
print(f"Second set, T_d with barrier +10 %: {T_second_high:.2f} K")
print(f"Rate factor at fixed T_d, barrier too high: {rate_factor:.4f}")
print(f"Eyring T_d: {T_eyr:.2f} K")
print(f"Eyring prefactor at its T_d: {eyring(T_eyr):.3e} 1/s")
print(f"Eyring x = H/(R T_d): {x_eyr:.4f}")
print(f"Eyring slope dlnT/dlnH: {slope_eyr:.4f}")
print(f"Eyring T_d, barrier too high: {T_eyr_plus:.2f} K")
print(f"Eyring relative error of T_d: {100*(ratio_eyr-1):.4f} %")
print(f"Eyring lower bound on that error: {100*(lower_bound-1):.4f} %")
print(f"Slope, constant A, fixed molar flow: {slope_flow:.4f}")
print(f"Slope, Eyring, fixed molar flow: {slope_both:.4f}")
print(f"T_d with prefactor times {r:.0f}: {T_r:.2f} K")
print(f"Relative change from that prefactor: {100*(T_r/T_d-1):.2f} %")
print(f"Prefactor ratio hiding the barrier error: {r_comp:.3f}")
print(f"T_d with both errors present: {T_comp:.2f} K")
print(f"Lower window edge: {T_low:.1f} K")
print(f"Window width: {width:.2f} K")
print(f"Window width, barrier too high: {width_plus:.2f} K")
print(f"Relative error of window width: {100*width_error:.2f} %")
print("done: every assertion held")
```

Printed output:

```
Barrier E: 160.0 kJ/mol
Prefactor A: 1.0e+13 1/s
Residence time: 1.0 s
Chosen loss X: 1.0 %
Gas constant R: 8.31446 J/(mol K)
c = -ln(1-X): 0.010050
L = ln(A t/c): 34.5338
T_d from formula: 557.24 K
T_d from integration: 557.24 K
T_d in Celsius: 284.09 degC
Barrier error eps: 5.0 %
Barrier error in energy: 8.0 kJ/mol
T_d, barrier too high by eps: 585.10 K
T_d, barrier too low by eps: 529.38 K
Shift of T_d, barrier too high: 27.86 K
Relative error of T_d, too high: 5.0000 %
Relative error of T_d, too low: -5.0000 %
Same shift as share of Celsius value: 9.81 %
Second set, T_d: 442.68 K
Second set, T_d with barrier +10 %: 486.95 K
Rate factor at fixed T_d, barrier too high: 0.1779
Eyring T_d: 554.91 K
Eyring prefactor at its T_d: 1.156e+13 1/s
Eyring x = H/(R T_d): 34.6789
Eyring slope dlnT/dlnH: 0.9720
Eyring T_d, barrier too high: 581.86 K
Eyring relative error of T_d: 4.8566 %
Eyring lower bound on that error: 4.8565 %
Slope, constant A, fixed molar flow: 1.0298
Slope, Eyring, fixed molar flow: 1.0000
T_d with prefactor times 10: 522.41 K
Relative change from that prefactor: -6.25 %
Prefactor ratio hiding the barrier error: 5.622
T_d with both errors present: 557.24 K
Lower window edge: 430.0 K
Window width: 127.24 K
Window width, barrier too high: 155.10 K
Relative error of window width: 21.90 %
done: every assertion held
```
